Oxygen Outdiffusion from Silicon and the Depth of the Denuded Zone

**FIRST HALF: THE PROFILE AND THE DEPTH AT ONE TEMPERATURE**

**1. What goes wrong without the result**

A silicon wafer cut from a crucible-grown crystal contains dissolved oxygen, usually more than silicon can hold in equilibrium at processing temperatures. During later anneals the excess can precipitate as silicon oxide. Deep in the wafer this is useful, because the precipitates and the defects around them capture metal impurities. This capture is called gettering. In the surface layer, where the devices lie, the same precipitates cause leakage.

A common remedy is to anneal the wafer hot first, so that oxygen escapes through the surface and leaves a layer too poor in oxygen to precipitate. That layer is the denuded zone. If its depth is misjudged, precipitates form inside the devices, or the gettering region lies needlessly far from them.

The rule "depth grows as the square root of diffusivity times time" is a tempting guide. Suppose that an 8 h anneal at 1100 °C gives a zone 12.4 μm deep, and that the same time at 1150 °C is wanted. In the example treated below the diffusivity rises by a factor of 2.10, so the rule predicts 12.4 × √2.10 = 18.0 μm. The full formula of the same model, with the surface held at the solubility of oxygen, gives 11.0 μm: the hotter anneal makes the zone shallower. The rule needs a condition, and the derivation shows which one.

**2. The model**

Let x be the distance into the wafer from its surface and t the time since the start of the anneal. C(x,t) is the concentration of dissolved oxygen. The assumptions are these.

(a) The wafer is so thick that the region x > 0 can be treated as unbounded.

(b) At t = 0 the concentration has the uniform value C0.

(c) For t > 0 the surface concentration has the constant value Cs, with Cs < C0. In the example, Cs is the solubility of oxygen at the anneal temperature, as suits a surface in contact with oxide, and the surface is taken to reach it at once. In argon or hydrogen the surface concentration can lie far below the solubility.

(d) The diffusivity D is constant. It does not depend on C, which is reasonable when there is only about one oxygen atom per 60 000 silicon atoms.

(e) No oxygen is lost to precipitates during the anneal.

The flux in the direction of increasing x is −D ∂C/∂x by Fick's law. Oxygen is conserved, so the rate of change of C is minus the gradient of this flux:

∂C/∂t = D ∂²C/∂x².

It is convenient to measure the concentration from its surface value, in units of the initial excess:

u = (C − Cs)/(C0 − Cs).

Because Cs and C0 are constants, u obeys the same equation, and the data become pure numbers:

∂u/∂t = D ∂²u/∂x²,
u(0,t) = 0 for t > 0,
u(x,0) = 1 for x > 0.

At the corner x = 0, t = 0 the two data disagree. This jump is an idealization of a surface that equilibrates instantly. Section 12 replaces it by a finite rate.

**3. There is one bounded solution**

The next section uses a scaling argument that requires the solution to be unique. We consider bounded solutions for which the x-derivatives may be taken under the time integral below. For s > 0 define the Laplace transform

ũ(x,s) = ∫₀^∞ exp(−st) u(x,t) dt.

Integration by parts gives the transform of the time derivative:

∫₀^∞ exp(−st) (∂u/∂t) dt = [exp(−st) u]₀^∞ + s ũ = −1 + s ũ.

The upper limit vanishes because u is bounded, and the lower limit gives −u(x,0) = −1. The diffusion equation therefore becomes an ordinary differential equation in x:

D ũ″ = s ũ − 1.

A particular solution is ũ = 1/s. With q = √(s/D), the general solution is

ũ = 1/s + A exp(qx) + B exp(−qx).

If |u| ≤ M, then |ũ| ≤ M/s for every x, so the growing exponential is excluded and A = 0. The surface condition ũ(0,s) = 0 gives B = −1/s. Hence

ũ(x,s) = [1 − exp(−qx)]/s.

Nothing is left free. Two solutions of the stated kind have the same transform for every s > 0, and continuous functions of t with the same Laplace transform coincide. There is at most one solution.

**4. The solution depends on one combination of x and t**

Take a solution u and a number λ > 0, and define v(x,t) = u(λx, λ²t). By the chain rule,

∂v/∂t = λ² ∂u/∂t,
∂²v/∂x² = λ² ∂²u/∂x²,

where the derivatives of u are taken at the stretched point. The common factor λ² cancels, so v obeys the same diffusion equation. It also has the same data, since stretching the axes leaves a zero surface value zero and a unit initial value one. By uniqueness v = u:

u(x,t) = u(λx, λ²t) for every λ > 0.

Now choose λ differently for each t. Let ℓ be any fixed length and set λ = ℓ/(2√(Dt)). Then λ²t = ℓ²/(4D), which does not depend on t, while λx = ℓη with

η = x/(2√(Dt)).

So u depends on x and t through η alone, and we write u(x,t) = F(η). The physical reason is that the problem contains no length of its own. Neither the half-space nor the data supply one, and the diffusion length √(Dt) is what remains.

**5. The error function**

The derivatives of η are

∂η/∂x = 1/(2√(Dt)),
∂η/∂t = −η/(2t).

Therefore

∂u/∂t = −η F′/(2t),
D ∂²u/∂x² = D F″/(4Dt) = F″/(4t).

Equating the two and multiplying by 4t gives

F″ + 2η F′ = 0.

This is a first-order equation for F′, with solution F′ = A exp(−η²). The surface condition is F(0) = 0. The initial condition is F(∞) = 1, because η → ∞ when t → 0 at fixed x > 0. Since ∫₀^∞ exp(−y²) dy = √π/2, the second condition requires A = 2/√π. Thus

F(η) = (2/√π) ∫₀^η exp(−y²) dy = erf(η).

This function satisfies the diffusion equation and both data, so the solution exists as well as being unique. In the original variables,

C(x,t) = Cs + (C0 − Cs) erf[x/(2√(Dt))].

**6. The denuded depth**

Assume that a later precipitation anneal produces precipitates where C exceeds a threshold C*, and none where C is lower. The denuded depth x_d is then defined by C(x_d,t) = C*. Inserting the profile gives

erf[x_d/(2√(Dt))] = f, with f = (C* − Cs)/(C0 − Cs).

The error function rises steadily from 0 to 1, because its derivative is positive. For 0 < f < 1, that is for Cs < C* < C0, there is one root:

x_d = 2√(Dt) erfinv(f),

where erfinv is the inverse of erf. This is the square-root law. The factor erfinv(f) is constant as long as f is constant. At one temperature, with a given crystal and a given later treatment, f is indeed fixed and x_d grows as √t. Doubling the depth takes four times as long.

The limits of f have plain meanings. If C* approaches Cs, then f → 0 and the zone shrinks to nothing. If Cs ≥ C*, the surface itself is rich enough to precipitate and no zone forms during the hold. If C* approaches C0, then f → 1 and the depth grows without bound, since a minute loss of oxygen is enough to stop precipitation.

For small f a simpler form exists. Expanding exp(−y²) = 1 − y² + … and integrating gives

f = (2/√π)(η − η³/3 + …).

Let g = √π f/2, so that g = η − η³/3 + …. To the same order η = g + g³/3, and

x_d ≈ √(πDt) f (1 + πf²/12),

because g²/3 = πf²/12.

**7. The oxygen that leaves**

The outward flux at the surface is +D ∂C/∂x at x = 0, since outward is the direction of decreasing x. With F′(0) = 2/√π,

J = D (C0 − Cs) (2/√π)/(2√(Dt)) = (C0 − Cs) √(D/(πt)).

Integrating from 0 to t, with ∫₀^t dt′/√t′ = 2√t, gives the number of oxygen atoms lost per unit area:

Q = 2 (C0 − Cs) √(Dt/π).

The missing oxygen in the profile must equal Q. With erfc = 1 − erf, it is

∫₀^∞ (C0 − C) dx = (C0 − Cs) 2√(Dt) ∫₀^∞ erfc(η) dη.

Integration by parts gives ∫₀^∞ erfc(η) dη = (2/√π) ∫₀^∞ η exp(−η²) dη = 1/√π, and the two expressions agree.

**8. Worked example: 8 h at 1100 °C**

The inputs are rough typical values for crucible-grown silicon: D = 7.0×10⁻¹¹ cm²/s, Cs = 2.4×10¹⁷ cm⁻³ and C0 = 8.0×10¹⁷ cm⁻³. The threshold C* = 5.0×10¹⁷ cm⁻³ is a choice of the model. The time is 28 800 s, so

√(Dt) = √(7.0×10⁻¹¹ × 28 800) cm = 1.42×10⁻³ cm = 14.2 μm,
f = (5.0 − 2.4)/(8.0 − 2.4) = 0.464,
erfinv(f) = 0.438,
x_d = 2 × 14.2 μm × 0.438 = 12.4 μm.

The small-f form gives 11.7 μm without its correction and 12.3 μm with it. The profile passes through 3.5×10¹⁷ cm⁻³ at 5 μm, 4.5×10¹⁷ at 10 μm, 6.2×10¹⁷ at 20 μm and 7.7×10¹⁷ at 40 μm. The disturbance thus reaches well beyond the denuded zone. The oxygen lost is 9.0×10¹⁴ cm⁻².

At fixed temperature, a zone 20 μm deep needs 8 h × (20/12.436)² = 20.7 h.

These results were tested against a finite-difference solution of the diffusion equation, which makes no use of the error function. The grid had a spacing of 0.1 μm over 200 μm, with 1500 time steps. The largest difference in the profile was 7×10⁻⁷ of C0 − Cs, and both depths were 12.436 μm. Numerical depths after 2 h and 8 h gave a time exponent of 0.5000. A threefold change of D, with Cs and t held fixed, also gave 0.5000.

**9. The threshold is the weak point**

A small change of C* moves the depth by that change divided by the slope of the profile at x_d. The slope is

∂C/∂x = (C0 − Cs) exp(−η_d²)/√(πDt), with η_d = erfinv(f).

Here it is 1.84×10¹⁶ cm⁻³ per μm, so a 10 % change of C*, or 5×10¹⁶ cm⁻³, moves the depth by about 2.7 μm. The full formula gives 9.8 μm for the lower threshold and 15.3 μm for the higher one. By comparison, a diffusivity 20 % larger gives 13.6 μm. The relative error in depth is about twice that in the threshold, but half that in the diffusivity.

**SECOND HALF: TEMPERATURE, FURNACE RAMPS AND NEGLECTED EFFECTS**

**Symbols and results carried over.** Oxygen of initial concentration C0 diffuses with diffusivity D to a surface held at the solubility Cs. The scaled concentration is u = (C − Cs)/(C0 − Cs), and u = erf(η) with η = x/(2√(Dt)). Its Laplace transform in time is [1 − exp(−qx)]/s with q = √(s/D). Precipitation needs C > C*. The denuded depth is

x_d = 2√(Dt) η_d, η_d = erfinv(f), f = (C* − Cs)/(C0 − Cs).

The example is an 8 h hold at 1100 °C with D = 7.0×10⁻¹¹ cm²/s and, in units of 10¹⁷ cm⁻³, Cs = 2.4, C* = 5.0 and C0 = 8.0. Then f = 0.464, η_d = 0.438, √(Dt) = 14.2 μm and x_d = 12.4 μm.

**10. Why a hotter anneal can give a shallower zone**

Raising the temperature speeds up diffusion, but it also raises the solubility. The surface is then held at a higher concentration, f falls, and the zone loses depth. To weigh the two effects, let β = 1/(k_B T), where k_B is Boltzmann's constant and T the absolute temperature, and assume

D ∝ exp(−E_D β), Cs ∝ exp(−E_s β).

Time, C0 and C* are held fixed. Define the apparent activation energy of the depth as E_x = −d ln x_d/dβ. A positive E_x means that the depth grows with temperature. From

ln x_d = ln 2 + ½ ln D + ½ ln t + ln η_d

it follows that

E_x = E_D/2 − (1/η_d) dη_d/dβ.

The last derivative is found in three steps. First, differentiating erf(η_d) = f gives (2/√π) exp(−η_d²) dη_d = df, so

dη_d/df = (√π/2) exp(η_d²).

Second, the quotient rule gives

df/dCs = [−(C0 − Cs) + (C* − Cs)]/(C0 − Cs)² = −(C0 − C*)/(C0 − Cs)².

Third, dCs/dβ = −E_s Cs. The two minus signs cancel in the product, and

E_x = E_D/2 − [E_s Cs (C0 − C*)/(C0 − Cs)²] × [√π exp(η_d²)/(2η_d)].

The square-root law in D alone would keep just the first term. For the example take the rough values E_D = 2.5 eV and E_s = 1.5 eV. At 1100 °C the first bracket is 1.5 × 2.4 × 3.0/5.6² = 0.344 eV and the second is 2.45. Hence

E_x = 1.25 − 0.84 = 0.41 eV.

The solubility cancels about two thirds of the gain from faster diffusion. For the same 8 h the model gives these values:

1000 °C: Cs = 0.89×10¹⁷ cm⁻³, x_d = 7.0 μm
1050 °C: Cs = 1.49×10¹⁷ cm⁻³, x_d = 9.9 μm
1100 °C: Cs = 2.40×10¹⁷ cm⁻³, x_d = 12.4 μm
1150 °C: Cs = 3.75×10¹⁷ cm⁻³, x_d = 11.0 μm

The depth is greatest where E_x = 0, which is near 1118 °C, and is 12.7 μm there. Near 1184 °C the solubility reaches C*, and the hold itself produces no zone. A zone can still form while the wafer is at lower temperature: with the ramps of section 11, at 5 K/min from and to 800 °C, an 8 h anneal gives about 6.7 μm at 1184 °C and 5.5 μm at 1200 °C.

In this example there is one maximum. As T rises, Cs rises and the first bracket grows. The second bracket varies as exp(η_d²)/η_d, whose logarithm has the derivative 2η_d − 1/η_d. This is negative for η_d < 1/√2, that is for f < 0.68. Here f cannot exceed its value at Cs = 0, which is C*/C0 = 0.625. So when η_d falls with rising T, the second bracket grows too. E_x therefore decreases steadily. It starts from E_D/2 when Cs is negligible and tends to −∞ when η_d → 0, so it crosses zero once.

Time enters x_d through the separate factor √t, so without ramps the temperature of greatest depth is the same for every hold time. With ramps of 5 K/min from and to 800 °C it stays near 1118 °C for an 8 h hold but moves to about 1138 °C for a 1 h hold. It does depend on C0, C* and both activation energies.

**11. Furnace ramps**

A wafer is not heated or cooled instantly. If D depends on time, define

θ(t) = ∫₀^t D(t′) dt′.

Since dθ = D dt, the diffusion equation becomes ∂C/∂θ = ∂²C/∂x². With a constant Cs the formulas for the profile, the denuded depth and the total oxygen loss therefore hold with Dt replaced by θ.

If Cs also changes, linearity supplies the solution. A unit step of the surface concentration, applied at θ′ to a half-space without oxygen, produces the profile erfc[x/(2√(θ − θ′))], because 1 − erf has surface value one and initial value zero. The actual surface history is an initial jump from C0 to Cs(0), followed by small steps dCs. Adding their effects gives

C = C0 + [Cs(0) − C0] erfc[x/(2√θ)] + ∫ erfc[x/(2√(θ − θ′))] dCs(θ′).

Consider ramps of 5 K/min between 800 °C and 1100 °C, each lasting 60 min, with the surface at the solubility throughout. Near the hold temperature D falls by a factor e over k_B T²/E_D = 65 K, or 13 min of ramp. Two ramps should then add about 26 min of equivalent hold time. The integral gives 23.8 min. It is smaller because D falls faster than this estimate as the wafer cools: 1/T rises more steeply at lower T.

With Cs kept at its hold value, the depth becomes

12.436 μm × √(503.8/480) = 12.74 μm.

Letting Cs follow the temperature gives 12.76 μm. The lower solubility during the ramps can only reduce C. The difference between the two solutions starts at zero and has a surface value that is never positive, and diffusion cannot create a positive maximum from such data. The threshold is therefore reached deeper.

The extra 0.02 μm comes almost entirely from the heating ramp. The cooling ramp contributes θ − θ′ of at most about 5.0 μm², half of the ramps' total. A change at the surface then reaches the depth x_d with a weight of at most erfc(12.74/(2√5.0)) ≈ 5.6×10⁻⁵. Even a drop of the full 2.4×10¹⁷ cm⁻³ would lower C there by about 1.3×10¹³ cm⁻³. Divided by the profile slope of 1.84×10¹⁶ cm⁻³ per μm, this is less than 0.001 μm.

**12. A surface that exchanges oxygen slowly**

Suppose that the surface concentration is not fixed, but that oxygen leaves at a rate proportional to its excess there:

D ∂C/∂x = h (C − Cs) at x = 0,

where h is an exchange velocity. In the transformed problem ũ = 1/s + B exp(−qx) as before, but now Dũ′ = hũ at x = 0. This reads −DqB = h/s + hB, so

B = −(1/s)/(1 + Dq/h).

The important values of q are of order 1/√(Dt). If D/h is much smaller than √(Dt), then Dq/h is small and 1/(1 + Dq/h) ≈ exp(−Dq/h) to first order. The transform becomes

ũ ≈ {1 − exp[−q(x + D/h)]}/s.

This is the earlier transform with x replaced by x + D/h. The profile is that of an ideal surface lying a distance D/h outside the real one, and the denuded depth is smaller by D/h.

In the example a loss of 1 % of the depth, or 0.124 μm, corresponds to h = 7.0×10⁻¹¹/(1.24×10⁻⁵) = 5.6×10⁻⁶ cm/s. The solution without the small-D/h approximation gives the same value to two digits. A faster exchange makes the error smaller. The finite rate also removes the infinite initial flux of the ideal model, since the flux now starts at h(C0 − Cs).

**13. Precipitates that grow during the anneal**

Precipitates already present can absorb oxygen during the hold. Consider a sphere of radius r that keeps the oxygen at its surface at Cs, while the concentration far away is C. The steady concentration at distance ρ from its centre is C − (C − Cs) r/ρ. Its gradient at ρ = r is (C − Cs)/r, so the inflow is

4πr² D (C − Cs)/r = 4πrD (C − Cs).

With N such spheres per unit volume, the diffusion equation gains a loss term:

∂C/∂t = D ∂²C/∂x² − k (C − Cs), k = 4πDrN.

Write u = exp(−kt) v. Then ∂u/∂t = exp(−kt)(∂v/∂t − kv), the terms in k cancel, and v obeys the original problem. Hence u = exp(−kt) erf(η), and the threshold condition u = f gives

x_d = 2√(Dt) erfinv[f exp(kt)], provided f exp(kt) < 1.

The square-root law in time now fails, because the argument of erfinv grows with t. For an assumed fixed radius of 50 nm and N = 10⁸ cm⁻³, kt = 0.013 and the depth is 12.6 μm. For N = 10⁹ cm⁻³, kt = 0.127 and the depth is 14.4 μm, which is 16 % above the ideal value. These densities are illustrative. The larger number is no improvement for devices: it marks where dissolved oxygen lies below C*, but the absorbing precipitates are themselves present in that layer. The fixed radius is also a simplification. Deep in the wafer each sphere would absorb about 7×10⁷ oxygen atoms during the hold, whereas an SiO₂ sphere of radius 50 nm contains only about 2.3×10⁷. Such a precipitate must grow, to a radius of more than 80 nm if diffusion alone limits it, and for N = 10⁹ cm⁻³ the depth then becomes about 15.2 μm. A very small precipitate may dissolve instead of growing.

**14. The far face and surface oxidation**

A wafer loses oxygen through both faces. Let its thickness be L = 725 μm. While the two disturbances barely overlap, their deficits add, and at the midplane

1 − u ≈ 2 erfc[L/(4√(Dt))].

This sum violates each surface condition by erfc[L/(2√(Dt))], which is the deficit arriving from the opposite face. A midplane deficit of 1 % requires erfc = 0.005, whose argument is 1.985. At that time the surface error is erfc(3.97), about 2×10⁻⁸, so adding the deficits is justified. The condition gives √(Dt) = 725/(4 × 1.985) = 91.3 μm and t = 331 h. For an 8 h anneal the half-space is an excellent approximation.

If the ambient oxidizes the wafer, silicon is consumed and the surface moves inward by some distance s_ox. Assume that the moving surface still has concentration Cs. Compare it with a surface fixed at the starting position and with one placed at the final position from the beginning. A surface farther in removes more oxygen, so the true profile lies between these two. Measured from the original surface, the threshold lies between x_d and x_d + s_ox. Measured from the new surface, the depth is therefore reduced by at most s_ox. An oxide of 100 nm consumes roughly 45 nm of silicon, which is at most 0.4 % of the depth.

**15. The model beside a real wafer**

The chosen oxygen content, hold temperature and time are in the usual range for crucible-grown silicon, and a depth of order 10 μm is a reasonable size for a denuded zone made in this way. The diffusivity and solubility are rough values, so the second digit of the depth already depends on them.

The assumption that real wafers break most seriously is the fixed, sharp threshold. At the end of the hold even the surface, at 2.4×10¹⁷ cm⁻³, has 2.7 times the model's solubility at 1000 °C. Slow cooling, as in section 11, brings only about the outermost half micrometre below that solubility. The rest of the denuded zone is supersaturated if the later anneal is done at 1000 °C. It stays clear because precipitates nucleate too slowly, not because precipitation is forbidden. The rate depends on the later temperature and time, on vacancies, and on small nuclei left from crystal growth. A shift of C* by 10 % already moves the depth by 2.6 to 2.9 μm, more than the ramps, the wafer thickness or a 100 nm oxide do. A vacancy profile that varies with depth can make C* itself vary with x, and then the formula for x_d no longer applies.

The rule of design that survives is limited but useful. At a fixed hold temperature, with the same crystal, the same later treatment and little precipitation during the hold, the depth scales approximately as √t, provided that the ramps are short beside the hold. For shorter holds, the equivalent time added by the ramps, about 24 min in the example, must be included in t. Even then the lower surface concentration during the ramps makes the zone deeper than this rule gives, by about 1 % for a 2 h hold, 3 % for 1 h and 9 % for 15 min, and the superposition of section 11 is needed. When the hold temperature is changed, f must be recalculated from the new surface concentration before the depth is trusted. The fall of depth above 1118 °C belongs to a surface held at the solubility. If the ambient keeps the surface at half the solubility, the model gives 15.5, 20.1 and 22.7 μm at 1100, 1150 and 1200 °C. If it keeps the surface free of oxygen, f does not change with temperature, the square-root rule holds, and the depths are 17.8, 25.8 and 36.5 μm. The numerical output that follows lists the main values used here.

Values computed for the example and the checks

```
Hold temperature: 1100 C; time: 8 h
Diffusivity D: 7.00e-11 cm2/s
Surface concentration Cs: 2.40e+17 cm^-3
Initial concentration C0: 8.00e+17 cm^-3
Threshold Cstar: 5.00e+17 cm^-3
Activation energies: D 2.50 eV, Cs 1.50 eV
sqrt(D t): 14.199 um; 2 sqrt(D t): 28.397 um
Threshold fraction f: 0.4643; erfinv(f): 0.4379
Denuded depth, formula: 12.436 um
Denuded depth, finite differences: 12.436 um
Largest profile error / (C0-Cs): 7.1e-07
C at 5 um: formula 3.5012e+17, numerical 3.5012e+17 cm^-3
C at 10 um: formula 4.5365e+17, numerical 4.5365e+17 cm^-3
C at 20 um: formula 6.2123e+17, numerical 6.2123e+17 cm^-3
C at 40 um: formula 7.7404e+17, numerical 7.7403e+17 cm^-3
Numerical exponent of depth in time: 0.5000
Numerical exponent of depth in D: 0.5000
Depth after 2 h, numerical: 6.218 um
Small-f estimate of depth: 11.684 um
Oxygen lost: formula 8.9720e+14, numerical 8.9720e+14 cm^-2
Final outward flux: 1.558e+10 cm^-2 s^-1
Time for 20 um: 20.69 h
1000 C: D 1.33e-11 cm2/s, Cs 8.87e+16 cm^-3, depth 7.04 um
1050 C: D 3.15e-11 cm2/s, Cs 1.49e+17 cm^-3, depth 9.94 um
1100 C: D 7.00e-11 cm2/s, Cs 2.40e+17 cm^-3, depth 12.44 um
1150 C: D 1.47e-10 cm2/s, Cs 3.75e+17 cm^-3, depth 11.01 um
Apparent energy of depth at hold: 0.406 eV; E_D/2: 1.250 eV
Temperature of greatest depth: 1117.8 C
Greatest depth in same time: 12.74 um
Temperature where Cs = Cstar: 1184.4 C
Threshold 4.50e+17 cm^-3: depth 9.81 um
Threshold 5.50e+17 cm^-3: depth 15.29 um
Depth if D is 20% larger: 13.62 um
Ramps: 5 K/min from 800 C, 60 min each
Ramps add equivalent hold time: 23.8 min
Depth with ramps, Cs held fixed: 12.740 um
Depth with ramps, Cs following T: 12.763 um
Assumed precipitate radius: 50 nm
Sinks 1e+08 cm^-3: k t 0.0127, depth 12.62 um
Sinks 1e+09 cm^-3: k t 0.1267, depth 14.41 um
Exchange velocity h for 1% smaller depth: 5.62e-06 cm/s
Wafer thickness: 725 um; 1% midplane loss at 331 h
Oxide 100 nm: recession 45 nm, at most 0.36% of depth
```
